\section*{Thermal Stress and the Griffith Cracking Thickness of GaN on Silicon}

\section*{Problem}

A GaN film with its $c$ axis normal to the surface is grown at $T_g=1300$ K on a silicon wafer $H=675\ \mu$m thick, then cooled to $T_0=300$ K. At $T_g$ the film is free of stress: the large lattice misfit has been taken up by dislocations.

(a) Find the stress in the cooled film. (b) Find the film thickness $h_c$ below which no crack that cuts through the film and stops at the wafer can run along it, and decide whether it is of nanometre, micrometre or millimetre order. (c) See how the answer moves when the assumptions change.

The data are rough typical values. The stiffnesses of GaN are $C_{11},C_{12},C_{13},C_{33},C_{44}=390,145,106,398,105$ GPa. Silicon is replaced by an isotropic solid with its direction-averaged bulk and shear moduli, 98.0 and 68.4 GPa, hence biaxial modulus $M_s=212.6$ GPa. The high-temperature expansion coefficients are $A_f=6.4\times10^{-6}$ K$^{-1}$ for the film, in its plane, and $A_s=4.2\times10^{-6}$ K$^{-1}$ for silicon. One oscillator temperature, $\theta=750$ K, serves both. The GaN lattice constants are $a=3.19$ \AA\ and $c=5.19$ \AA, and its cohesive energy is 9.0 eV per GaN pair.

The algebra is in atomic units with $k_B=1$. Tension is positive. The axis $z$ points into the film from its surface, $x$ is normal to the crack plane, and $y$ is the direction in which the crack runs. In the numbers, 1 GPa\,nm $=$ 1 J/m$^2$.

\section*{Solution}

\subsection*{1. Thermal strain}

A solid expands because its vibrations soften when it is stretched. Let $e$ be the in-plane strain, with the normal strain already relaxed, and let each oscillator have frequency $\omega(e)=\theta\,\mathrm e^{-ge}$ and share of elastic stiffness $k$. Its free energy is
\begin{equation}
F(e)=\tfrac12 ke^2+\tfrac12\omega+T\ln\!\left(1-\mathrm e^{-\omega/T}\right).
\end{equation}
The derivative of the last two terms with respect to $\omega$ is $\tfrac12+n$, where $n=1/(\mathrm e^{\omega/T}-1)$, and $d\omega/de=-g\omega$. The minimum therefore obeys
\begin{equation}
ke-g\,\omega\left(n+\tfrac12\right)=0 .
\end{equation}
To first order in strain $\omega$ may be replaced by $\theta$, so $e=(g/k)\,\theta\,(n+\tfrac12)$: the strain follows the vibrational energy. For $T\gg\theta$ that energy tends to $T$, so $g/k$ is the high-temperature expansion coefficient $A$. The zero-point term cancels between two temperatures:
\begin{equation}
e(T_g)-e(T_0)=A\,\theta\,[n(T_g)-n(T_0)],\qquad n(T)=\frac{1}{\mathrm e^{\theta/T}-1}.
\label{eq:contraction}
\end{equation}

On cooling, a free film would shrink by the fraction $\Delta_f$ and the wafer by $\Delta_s$, each given by (\ref{eq:contraction}). The bonded film must keep the length of the wafer, so its strain relative to its own unstressed length is
\begin{equation}
\varepsilon=\frac{1-\Delta_s}{1-\Delta_f}-1\simeq\Delta_f-\Delta_s=(A_f-A_s)\,\theta\,[n(T_g)-n(T_0)].
\end{equation}
It is positive because GaN shrinks more than silicon. With $n(T_g)=1.2811$ and $n(T_0)=0.0894$,
\begin{equation}
\varepsilon=2.2\times10^{-6}\times750\times1.1917=1.966\times10^{-3}.
\end{equation}

Two limits show what the quantum oscillator does. If both temperatures were far above $\theta$, the strain would be $(A_f-A_s)(T_g-T_0)=2.2\times10^{-3}$; the partial freezing of the vibrations on the way down to 300 K removes about a tenth of this. If the film is cooled further, $n(T_0)\to0$ and the strain can grow by no more than $2.2\times10^{-6}\times750\times0.0894=0.15\times10^{-3}$. This second limit belongs to the model: one oscillator with positive $g$ cannot give the negative expansion that real silicon shows at low temperature.

\subsection*{2. Stress}

The film is strained by $\varepsilon$ along both $x$ and $y$, and its surface is free, so $\sigma_{zz}=0$:
\begin{equation}
2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0\quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\,\varepsilon .
\end{equation}
Inserting this in $\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{zz}$ gives
\begin{equation}
\sigma=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}=535-56.5=478.5\ \text{GPa}.
\end{equation}
Hence
\begin{equation}
\sigma=478.5\times1.966\times10^{-3}=0.941\ \text{GPa}=0.00587\ \text{eV/\AA}^3 .
\end{equation}

This treats the wafer as rigid. In fact the film pulls on the wafer's top face with force $\sigma h$ per unit width. That force compresses the wafer uniformly by $\sigma h/(M_sH)$. It also has moment $\sigma hH/2$ about the mid-plane. Since the bending stiffness is $M_sH^3/12$, the curvature is
\begin{equation}
\kappa=\frac{\sigma hH/2}{M_sH^3/12}=\frac{6\sigma h}{M_sH^2},
\end{equation}
which adds a compression $\kappa H/2=3\sigma h/(M_sH)$ at the top face. The film strain falls by the sum, $4\sigma h/(M_sH)$, which is the fraction $4Mh/(M_sH)$ of $\varepsilon$, to leading order in $h/H$. For $h=1133$ nm the fraction is 1.51\% and the bending radius 15.1 m; solving the two-layer plate without expanding in $h/H$ gives 1.49\% and 15.3 m. The rigid-wafer stress is good enough here.

\subsection*{3. Energy released by a crack}

When a long crack advances by unit length, a unit length of intact film far ahead is in effect exchanged for a unit length of cracked film far behind. To find the energy difference, cut the film through its thickness but hold the two faces with tractions $\sigma$, so that nothing moves. Then lower the tractions slowly to zero. The faces part in proportion to the traction removed, up to a final opening $\delta(z)$, and the body does on the holder the work
\begin{equation}
U=\tfrac12\,\sigma\int_0^h\delta(z)\,dz\equiv Z\,\frac{\sigma^2h^2}{E'} .
\label{eq:U}
\end{equation}
The form on the right follows from linearity and dimensions: $\delta$ is proportional to $\sigma h$ divided by a modulus. For that modulus take the plane-strain one, because the added displacement does not vary along $y$. With $\varepsilon_{yy}=0$ and $\sigma_{zz}=0$,
\begin{equation}
E'=C_{11}-\frac{C_{13}^2}{C_{33}}=361.8\ \text{GPa}.
\end{equation}
The number $Z$ remains to be found.

\subsection*{4. A case solved in closed form}

Take first an infinite isotropic solid with shear modulus $\mu$ and Poisson ratio $\nu$, and a crack on $x=0$, $|z|<h$. Put $\zeta=z+\mathrm ix$ and
\begin{equation}
\phi=\sigma\left(\sqrt{\zeta^2-h^2}-\zeta\right),\qquad \Phi=\frac{d\phi}{d\zeta}=\sigma\left(\frac{\zeta}{\sqrt{\zeta^2-h^2}}-1\right),
\end{equation}
with the root that tends to $\zeta$ far away. Try the displacements
\begin{align}
2\mu u_z&=(1-2\nu)\,\mathrm{Re}\,\phi-x\,\mathrm{Im}\,\Phi,\\
2\mu u_x&=2(1-\nu)\,\mathrm{Im}\,\phi-x\,\mathrm{Re}\,\Phi .
\end{align}
For any analytic $f$, $\partial_zf=f'$ and $\partial_xf=\mathrm if'$. Hence
\begin{align}
2\mu\varepsilon_{zz}&=(1-2\nu)\mathrm{Re}\,\Phi-x\,\mathrm{Im}\,\Phi',\\
2\mu\varepsilon_{xx}&=(1-2\nu)\mathrm{Re}\,\Phi+x\,\mathrm{Im}\,\Phi',\\
\mu(\partial_xu_z+\partial_zu_x)&=-x\,\mathrm{Re}\,\Phi' .
\end{align}
Hooke's law adds to each normal stress the term $\frac{\nu}{1-2\nu}\,2\mu(\varepsilon_{xx}+\varepsilon_{zz})=2\nu\,\mathrm{Re}\,\Phi$, so
\begin{equation}
\sigma_{xx}=\mathrm{Re}\,\Phi+x\,\mathrm{Im}\,\Phi',\quad
\sigma_{zz}=\mathrm{Re}\,\Phi-x\,\mathrm{Im}\,\Phi',\quad
\sigma_{xz}=-x\,\mathrm{Re}\,\Phi' .
\end{equation}
Equilibrium holds:
\begin{align}
\partial_x\sigma_{xx}+\partial_z\sigma_{xz}&=-\mathrm{Im}\,\Phi'+\mathrm{Im}\,\Phi'+x\,\mathrm{Re}\,\Phi''-x\,\mathrm{Re}\,\Phi''=0,\\
\partial_x\sigma_{xz}+\partial_z\sigma_{zz}&=-\mathrm{Re}\,\Phi'+x\,\mathrm{Im}\,\Phi''+\mathrm{Re}\,\Phi'-x\,\mathrm{Im}\,\Phi''=0.
\end{align}

The boundary conditions hold too. On the crack the root is imaginary, so $\sigma_{xx}=-\sigma$, which cancels the original tension, and $\sigma_{xz}=0$. On the rest of $x=0$, $\phi$ is real and $u_x=0$, as symmetry requires. Far away $\Phi$ falls as $\zeta^{-2}$. On the face $x=0^+$ the root is $\mathrm i\sqrt{h^2-z^2}$, so $u_x=(1-\nu)\sigma\sqrt{h^2-z^2}/\mu$. For an isotropic solid $E'=2\mu/(1-\nu)$, and the opening is
\begin{equation}
\delta=2u_x=\frac{4\sigma}{E'}\sqrt{h^2-z^2}.
\end{equation}
Keep the half $0<z<h$. The integral of the root is a quarter of a circle, $\pi h^2/4$, and (\ref{eq:U}) gives
\begin{equation}
U=\frac{\sigma}{2}\,\frac{4\sigma}{E'}\,\frac{\pi h^2}{4}=\frac{\pi}{2}\,\frac{\sigma^2h^2}{E'},\qquad Z=\frac{\pi}{2}=1.571 .
\end{equation}
A finite-element solution of this half problem gives $Z=1.569$ at both $\nu=0.10$ and $\nu=0.35$, and an opening at $z=0$ of $3.997\,\sigma h/E'$ against 4.

\subsection*{5. Free surface and soft substrate}

In the half problem the plane $z=0$ is a symmetry plane: it carries no shear and has $u_z=0$. A film surface is free instead. To compare the two, load the crack faces with pressure $\sigma$. The true displacement minimises
\begin{equation}
\Pi[u]=W[u]-\sigma\int_0^h\delta[u]\,dz ,
\end{equation}
with $W$ the strain energy. At the minimum $W$ is half the load term, so $\Pi_{\min}=-\tfrac12\sigma\int\delta\,dz=-U$. Dropping the condition $u_z=0$ admits more displacements, so $\Pi_{\min}$ cannot rise and $U$ cannot fall. It does grow, because the constrained solution has $\sigma_{zz}\neq0$ on the plane (it tends to $-\sigma$ at the crack mouth) and so is not the minimum for a free surface. Hence $Z>\pi/2$ for a uniform isotropic solid with a free surface.

The same argument covers the substrate. If it is replaced by one with lower strain energy for every strain, $W[u]$ falls for every $u$ that strains it, and $U$ grows. The averaged silicon is softer than GaN in this sense.

The values come from finite elements:
\begin{center}
\begin{tabular}{lc}
\hline
Medium, free surface & $Z$\\
\hline
isotropic, uniform & 1.974\\
GaN film on GaN & 2.127\\
GaN film on silicon & 2.815\\
\hline
\end{tabular}
\end{center}
For the last value, a fourfold larger smallest element with steeper mesh grading shifts $Z$ by $-0.61\%$, and halving the size of the box, from $60h$ to $30h$, shifts it by $+0.41\%$. The finite mesh and box together leave the tabulated values low by about 0.1\%, so their last digit is not exact. The choice of average for silicon matters more: 68.4 GPa is the uniform-strain average of the shear modulus, an upper bound, and the uniform-stress average, 65.2 GPa, raises $Z$ by about 1.4\%, to 2.86. With film and stress held fixed, the soft substrate raises the released energy by about a third.

\subsection*{6. Energy of the new surfaces}

Seen along $c$, the atomic columns of wurtzite GaN form a honeycomb. Each link of the honeycomb stands for two bonds per height $c$; the bonds along $c$ lie within the columns. A cut normal to one set of links, an $m$-plane cut, crosses one link per length $a$ if it passes through the wide gap between columns and two if it passes through the narrow gap. The cheaper cut thus breaks two bonds per area $ac$, the dearer one four. Each GaN pair has four bonds, so a bond is worth $9.0/4=2.25$ eV, and
\begin{equation}
2\gamma=\frac{2\times2.25\ \text{eV}}{3.19\times5.19\ \text{\AA}^2}=0.272\ \text{eV/\AA}^2=4.35\ \text{J/m}^2 .
\end{equation}
This is the energy of both surfaces per crack area. Relaxation of the surface atoms, left out here, can only lower it.

\subsection*{7. Griffith balance}

Per unit advance the crack costs $2\gamma h$ and releases $U$. The energy changes by
\begin{equation}
\Delta E(h)=2\gamma h-Z\,\frac{\sigma^2h^2}{E'} .
\end{equation}
The cost grows as $h$ and the gain as $h^2$, so a thin film is safe. The crack can run when $\Delta E\le0$, that is, for $h\ge h_c$ with
\begin{equation}
h_c=\frac{2\gamma E'}{Z\sigma^2}=\frac{2\gamma E'}{ZM^2\varepsilon^2}.
\label{eq:hc}
\end{equation}
With the closed-form value $Z=\pi/2$,
\begin{equation}
h_c\simeq\frac{4.35\times361.8}{1.571\times0.941^2}\ \text{nm}\simeq1.13\ \mu\text{m},
\end{equation}
which is an upper estimate for these data, since the free surface, the silicon and the elastic anisotropy of GaN all raise $Z$. With $Z=2.815$ the result is 632 nm. The cracking thickness is of micrometre order.

The scale can be read from (\ref{eq:hc}). The length $2\gamma/M=4.35/478.5=0.009$ nm is much smaller than an atom. The factor $1/\varepsilon^2=2.6\times10^5$ turns it into 2.4 $\mu$m, and $E'/(ZM)=0.27$ brings it to 0.63 $\mu$m.

Equation (\ref{eq:hc}) is a threshold for running, not for starting. In uniform GaN a long surface flaw of depth $d$ has energy $2\gamma d-Z\sigma^2d^2/E'$ per unit length. This falls with growing $d$ once $2\gamma<2Z\sigma^2d/E'$, or $d>h_c/2$. With $Z=2.127$, $h_c=836$ nm and the flaw must be 418 nm deep to deepen by itself. In a 632 nm film on silicon the soft wafer lowers this depth to about 355 nm. A film thicker than $h_c$ may therefore stay whole if it has no large flaw.

\section*{Cases}

Each row below the third changes one thing in the third row.

\begin{center}
\begin{tabular}{lccc}
\hline
Case & $10^3\varepsilon$ & $Z$ & $h_c$ (nm)\\
\hline
closed form, $Z=\pi/2$ & 1.97 & 1.571 & 1133\\
GaN on GaN stiffness & 1.97 & 2.127 & 836\\
GaN on silicon & 1.97 & 2.815 & 632\\
tensile growth strain added & 2.47 & 2.815 & 402\\
compressive growth strain added & 1.47 & 2.815 & 1137\\
fracture energy halved & 1.97 & 2.815 & 316\\
silicon expansion fixed at 300 K value & 3.16 & 2.815 & 244\\
\hline
\end{tabular}
\end{center}

The threshold varies as $1/\varepsilon^2$, so a small relative error in the strain counts twice as much as the same relative error in $2\gamma$ or $Z$. In the last row silicon's expansion coefficient at 300 K, $2.56\times10^{-6}$ K$^{-1}$, is used over the whole interval in place of the mean given by the oscillator model, $3.75\times10^{-6}$ K$^{-1}$. The stress rises to 1.51 GPa and $h_c$ falls by a factor of 2.6. The expansion data must be averaged over the actual cooling range. The oscillator mean is itself rough: the measured expansion of silicon averages about $3.9\times10^{-6}$ K$^{-1}$ between 300 and 1300 K, and using it lowers the strain to about $1.8\times10^{-3}$ and raises $h_c$ by about a fifth.

The assumption of zero stress at growth need not hold. Device layers several micrometres thick are made without cracks by growing them on AlN and AlGaN layers that put the GaN under compression before cooling. In this model, a uniform compressive growth strain $\varepsilon_c$ replaces $\varepsilon$ by $\varepsilon-\varepsilon_c$. For a 3 $\mu$m film, with temperatures, $Z$ and $2\gamma$ held fixed, the strain left after cooling must stay below $1.966\times10^{-3}\sqrt{632/3000}=0.90\times10^{-3}$, which asks for $\varepsilon_c$ of at least about $1.1\times10^{-3}$. As $\varepsilon_c$ approaches $\varepsilon$ the threshold thickness diverges. A crack that also cuts into the soft wafer can run in a somewhat thinner film: for a wafer fracture energy between 3.0 and 4.35 J/m$^2$, the threshold of 632 nm falls by roughly 14\% at the lower value and 7\% at the upper one. The estimate also leaves out plastic flow and the crystal anisotropy of silicon, so it fixes the order of magnitude and not the second digit. The numerical output lists the main computed values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
growth / final temperature: 1300 / 300 K
oscillator temperature: 750 K
high-T expansion GaN / Si: 6.4 / 4.2 1e-6/K
expansion at 300 K GaN / Si: 3.90 / 2.56 1e-6/K
mean expansion GaN / Si: 5.72 / 3.75 1e-6/K
occupation at growth / final T: 1.2811 / 0.0894
thermal mismatch strain: 1.966 1e-3
GaN C11 C12 C13 C33 C44: 390 145 106 398 105 GPa
Si C11 C12 C44: 166 64 80 GPa
GaN biaxial modulus M: 478.5 GPa
GaN plane-strain modulus E': 361.8 GPa
averaged Si bulk / shear / biaxial modulus: 98.0 / 68.4 / 212.6 GPa
tensile stress: 0.941 GPa = 0.00587 eV/angstrom^3
GaN lattice a / c: 3.19 / 5.19 angstrom
cohesion per pair / energy per bond: 9.0 / 2.25 eV
bonds cut per a*c cell, cheapest / dearest m-plane cut: 2 / 4
two surfaces 2*gamma: 4.35 J/m^2 = 0.272 eV/angstrom^2
pi/2: 1.5708
buried crack Z, Poisson ratio 0.10 / 0.35: 1.5689 / 1.5687
buried crack mouth opening (formula 4): 3.997 / 3.997 sigma*h/E'
Z free surface, isotropic: 1.974
Z free surface, GaN on GaN: 2.127
Z free surface, GaN on Si: 2.815
Z shift, coarser mesh: -0.61 %
Z shift, half box: +0.41 %
h_c with Z = pi/2: 1133 nm = 11327 angstrom
h_c with GaN-on-GaN Z: 836 nm
h_c with GaN-on-Si Z: 632 nm = 6321 angstrom
self-deepening flaw depth, uniform GaN: 418 nm
Neglected effects, h_c with GaN-on-Si Z:
  growth strain +0.5e-3 (tensile): 402 nm
  growth strain -0.5e-3 (compressive): 1137 nm
  half the fracture energy: 316 nm
  Si expansion frozen at 300 K: strain 3.16 1e-3, stress 1.51 GPa, h_c 244 nm
wafer thickness: 675 um
stress lost to wafer at h = 1133 nm, plate / formula: 1.49 / 1.51 %
wafer bending radius, plate / formula: 15.3 / 15.1 m
\end{verbatim}
